**Ground-state energy of an electron in a tin dioxide sphere**

The program evaluates $E_0=\hbar^2\pi^2/(2mR^2)$, where $R$ is the particle radius and $m$ the electron effective mass, and obtains 0.557 eV for $R=1.5$ nm and $m=0.3\,m_e$. It asserts that radial finite elements reproduce this energy, its value for a second radius and mass, and the first $l=1$ level to within one part in $10^4$. A three-dimensional variational calculation must also return the eigenvalue $\pi^2$. The finite-wall matching equation is compared with finite elements for barriers of 3, 4 and 5 eV, and the 4 eV barrier lowers the energy to 0.364 eV for an assumed outside mass of $m_e$. Matrix diagonalization tests the two-band formula, and a direct solution of the boundary conditions tests the polarization coefficients. With the rough material inputs used, the two-band model gives a nonparabolic shift of −0.035 eV. This model couples the conduction-band edge linearly to a state 3.6 eV below it. In tin dioxide the states on either side of the gap have the same parity, so that coupling vanishes and only deeper bands couple; the shift is therefore an illustration, not a value for the oxide. Replacing the single mass by the two direction-dependent masses raises the energy by 0.056 eV, almost entirely because their mean is lower (0.272 against 0.300 $m_e$). Anisotropy at fixed mean inverse mass changes the energy by only −0.0004 eV. The polarization energy is about 0.17 eV for relative permittivities of 10 inside, which includes the lattice response, and 2.5 outside. These effects are evaluated separately and are not a combined prediction for a real particle.

## Numerical check

```python
"""
Result under test: an electron of effective mass m (in electron masses) in a
sphere of radius R with infinite walls has ground energy
    E = hbar^2 pi^2 / (2 m m_e R^2),
about 0.56 eV for m = 0.3 and R = 1.5 nm.
Energies are in eV above the bulk conduction-band edge, lengths in nm.
KIN = hbar^2/(2 m_e) in eV nm^2. The angular momentum number is ell.
The program also sizes finite walls, nonparabolicity, anisotropic mass,
surface polarization, size spread and temperature. Material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
KB = const.k / const.e

radius, mass = 1.5, 0.3
gap = 3.6
mass_perp, mass_par = 0.30, 0.23
eps_in, eps_out = 10.0, 2.5
mass_out = 1.0
density, lattice = 7.0, 0.47       # g/cm3, nm
molar_mass = 118.71 + 2 * 15.999   # g/mol


def well_energy(R, m):
    return KIN * np.pi**2 / (m * R**2)


def radial_ground(R, m, ell=0, barrier=None, m_outside=1.0, cells=400):
    """Lowest radial level from linear finite elements; no analytic solution used."""
    h = R / cells
    total = cells if barrier is None else 2 * cells
    H = np.zeros((total + 1, total + 1))
    S = np.zeros_like(H)
    points, weights = np.polynomial.legendre.leggauss(3)
    slope = np.array([-1.0, 1.0]) / h
    for c in range(total):
        inside = c < cells
        kinetic = KIN / (m if inside else m_outside)
        potential = 0.0 if inside else barrier
        for p, w in zip(points, weights):
            t = (p + 1) / 2
            r = (c + t) * h
            shape = np.array([1 - t, t])
            overlap = np.outer(shape, shape) * w * h / 2
            H[c:c+2, c:c+2] += (
                kinetic * np.outer(slope, slope) * r**2 * w * h / 2
                + (kinetic * ell * (ell + 1) + potential * r**2) * overlap)
            S[c:c+2, c:c+2] += r**2 * overlap
    return eigh(H[:-1, :-1], S[:-1, :-1], eigvals_only=True,
                subset_by_index=[0, 0])[0]


def ball_eigenvalue(inv_perp, inv_par, degree):
    """Variational lowest eigenvalue in a unit ball, axial and even functions."""
    x, w = np.polynomial.legendre.leggauss(32)
    x, w = (x + 1) / 2, w / 2
    r, mu = np.meshgrid(x, x, indexing="ij")
    volume = (np.outer(w, w) * r**2).ravel()
    rho = (r * np.sqrt(1 - mu**2)).ravel()
    z = (r * mu).ravel()
    edge = 1 - rho**2 - z**2
    f, f_rho, f_z = [], [], []
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            poly = rho**(2*i) * z**(2*j)
            f.append(edge * poly)
            f_rho.append(-2*rho*poly + edge * 2*i * poly / rho)
            f_z.append(-2*z*poly + edge * 2*j * poly / z)
    f, f_rho, f_z = map(np.array, (f, f_rho, f_z))
    H = inv_perp * (f_rho*volume) @ f_rho.T + inv_par * (f_z*volume) @ f_z.T
    S = (f * volume) @ f.T
    scale = 1 / np.sqrt(np.diag(S))
    return eigh(H * np.outer(scale, scale), S * np.outer(scale, scale),
                eigvals_only=True)[0]


def finite_wall(barrier):
    def mismatch(x):
        energy = KIN * x**2 / (mass * radius**2)
        kappa = np.sqrt(mass_out * (barrier - energy) / KIN)
        return x / np.tan(x) - 1 + mass / mass_out * (1 + kappa * radius)
    x = brentq(mismatch, 1e-3, np.pi - 1e-9)
    return KIN * x**2 / (mass * radius**2)


# Hard-wall ground state, scaling and order of levels
energy = well_energy(radius, mass)
energy_fem = radial_ground(radius, mass)
assert abs(energy_fem / energy - 1) < 1e-4
assert abs(radial_ground(2.2, 0.2) / well_energy(2.2, 0.2) - 1) < 1e-4
assert abs(energy - 0.56) < 0.005
lambda_3d = ball_eigenvalue(1, 1, 4)
assert abs(lambda_3d / np.pi**2 - 1) < 1e-6
lambda_trial = ball_eigenvalue(1, 1, 0)
assert abs(lambda_trial - 21 / 2) < 1e-10
x_p = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 4.7)
energy_p = KIN * x_p**2 / (mass * radius**2)
assert abs(radial_ground(radius, mass, ell=1) / energy_p - 1) < 1e-4
assert energy_p > energy

# Finite wall: matching equation against finite elements
barriers = (3.0, 4.0, 5.0)
wall_energies = [finite_wall(v) for v in barriers]
for v, e in zip(barriers, wall_energies):
    numerical = radial_ground(radius, mass, barrier=v, m_outside=mass_out)
    assert abs(numerical / e - 1) < 5e-4
    assert numerical < energy_fem
decay = 1 / np.sqrt(mass_out * (4.0 - wall_energies[1]) / KIN)

# Two-band model, with coupling fixed by the band-edge mass. Illustrative only:
# in SnO2 the states across the gap share parity, and only deeper bands couple.
coupling = np.sqrt(gap * KIN * (1 / mass - 1))


def two_band(k):
    free = KIN * k**2
    return np.linalg.eigvalsh([[free, coupling*k],
                               [coupling*k, free - gap]])[-1]


k_ground = np.pi / radius
free_part = KIN * k_ground**2
coupled_part = energy - free_part
nonparabolic = free_part + gap/2 * (np.sqrt(1 + 4*coupled_part/gap) - 1)
assert abs(nonparabolic - two_band(k_ground)) < 1e-10
assert abs(KIN * 0.01**2 / two_band(0.01) - mass) < 1e-4
assert nonparabolic < energy

# Anisotropic mass: first order against the full variational problem
inverse_mean = (2 / mass_perp + 1 / mass_par) / 3
anisotropic_first = well_energy(radius, 1 / inverse_mean)
anisotropic = KIN/radius**2 * ball_eigenvalue(1/mass_perp, 1/mass_par, 4)
assert anisotropic <= anisotropic_first
assert abs(anisotropic / anisotropic_first - 1) < 0.02

# Polarization self-energy of a charge inside a dielectric sphere


def reaction(ell):
    return ((eps_in - eps_out) * (ell + 1)
            / (eps_in * (ell*eps_in + (ell + 1)*eps_out)))


for ell in range(7):
    source = 0.7**ell
    matching = np.array([[1, -1], [ell*eps_in, (ell + 1)*eps_out]])
    inside_coefficient = np.linalg.solve(
        matching, [-source/eps_in, (ell + 1)*source])[0]
    assert abs(inside_coefficient - reaction(ell)*source) < 1e-12

x, w = np.polynomial.legendre.leggauss(300)
x, w = (x + 1) / 2, w / 2
probability = 2 * np.sin(np.pi*x)**2 * w
assert abs(probability.sum() - 1) < 1e-12
terms = np.array([reaction(ell) * np.sum(probability*x**(2*ell))
                  for ell in range(251)])
polarization = COULOMB / (2*radius) * terms.sum()
polarization_center = COULOMB / (2*radius) * terms[0]
assert COULOMB/(2*radius) * terms[126:].sum() < 1e-4

# Size of the particle and validity of the envelope picture
volume = 4*np.pi*radius**3/3
formula_units = density * volume*1e-21 / molar_mass * const.N_A
zone_fraction = k_ground / (np.pi / lattice)

print(f"Particle radius: {radius:.2f} nm")
print(f"Effective mass: {mass:.2f} electron masses")
print(f"hbar^2/(2 m_e): {KIN:.6f} eV nm^2")
print(f"Ground wave number pi/R: {k_ground:.4f} 1/nm")
print(f"Hard-wall ground energy, formula: {energy:.4f} eV")
print(f"Hard-wall ground energy, finite elements: {energy_fem:.4f} eV")
print(f"Hard-wall ground energy: {energy*const.e*1e20:.3f} x 1e-20 J")
print(f"pi squared: {np.pi**2:.6f} (dimensionless)")
print(f"3D variational eigenvalue: {lambda_3d:.6f} (dimensionless)")
print(f"Parabolic-trial eigenvalue: {lambda_trial:.4f} (dimensionless)")
print(f"Parabolic-trial energy: {KIN*lambda_trial/(mass*radius**2):.4f} eV")
print(f"Parabolic-trial excess: {100*(lambda_trial/np.pi**2-1):.2f} percent")
print(f"First l=1 root: {x_p:.4f} (dimensionless)")
print(f"First l=1 energy: {energy_p:.4f} eV")
print(f"Level spacing: {energy_p-energy:.4f} eV")
for temperature in (300, 400):
    thermal = KB * temperature
    ratio = 3 * np.exp(-(energy_p-energy)/thermal)
    print(f"Thermal energy at {temperature} K: {thermal:.4f} eV")
    print(f"l=1 to ground population at {temperature} K: {ratio:.1e}")
for r in (1.4, 1.6):
    print(f"Hard-wall energy at R={r:.1f} nm: {well_energy(r, mass):.4f} eV")
print(f"Outside mass: {mass_out:.2f} electron masses")
for v, e in zip(barriers, wall_energies):
    print(f"Ground energy, barrier {v:.1f} eV: {e:.4f} eV")
    print(f"  shift from hard wall: {e-energy:+.4f} eV")
print(f"Outside amplitude decay length, 4 eV wall: {decay:.4f} nm")
print(f"Rough band gap: {gap:.1f} eV")
print(f"Two-band ground energy: {nonparabolic:.4f} eV")
print(f"Nonparabolic shift: {nonparabolic-energy:+.4f} eV")
print(f"Rough masses, perpendicular/parallel: {mass_perp:.2f}/{mass_par:.2f} m_e")
print(f"Mean inverse-mass value: {1/inverse_mean:.4f} m_e")
print(f"Anisotropic energy, first order: {anisotropic_first:.4f} eV")
print(f"Anisotropic energy, variational: {anisotropic:.4f} eV")
print(f"Shift from lower mean mass and anisotropy: {anisotropic-energy:+.4f} eV")
print(f"Rough relative permittivities, in/out: {eps_in:.1f}/{eps_out:.1f}")
print(f"Polarization energy, monopole part: {polarization_center:.4f} eV")
print(f"Polarization energy, all multipoles: {polarization:.4f} eV")
print(f"Rough density: {density:.1f} g/cm3")
print(f"Particle volume: {volume:.2f} nm^3")
print(f"Approximate SnO2 formula units: {formula_units:.0f}")
print(f"Rough lattice spacing: {lattice:.2f} nm")
print(f"Ground wave number / zone boundary: {zone_fraction:.3f}")
print("OK")
```

Printed output:

```
Particle radius: 1.50 nm
Effective mass: 0.30 electron masses
hbar^2/(2 m_e): 0.038100 eV nm^2
Ground wave number pi/R: 2.0944 1/nm
Hard-wall ground energy, formula: 0.5571 eV
Hard-wall ground energy, finite elements: 0.5571 eV
Hard-wall ground energy: 8.925 x 1e-20 J
pi squared: 9.869604 (dimensionless)
3D variational eigenvalue: 9.869604 (dimensionless)
Parabolic-trial eigenvalue: 10.5000 (dimensionless)
Parabolic-trial energy: 0.5927 eV
Parabolic-trial excess: 6.39 percent
First l=1 root: 4.4934 (dimensionless)
First l=1 energy: 1.1396 eV
Level spacing: 0.5826 eV
Thermal energy at 300 K: 0.0259 eV
l=1 to ground population at 300 K: 4.9e-10
Thermal energy at 400 K: 0.0345 eV
l=1 to ground population at 400 K: 1.4e-07
Hard-wall energy at R=1.4 nm: 0.6395 eV
Hard-wall energy at R=1.6 nm: 0.4896 eV
Outside mass: 1.00 electron masses
Ground energy, barrier 3.0 eV: 0.3425 eV
  shift from hard wall: -0.2145 eV
Ground energy, barrier 4.0 eV: 0.3640 eV
  shift from hard wall: -0.1930 eV
Ground energy, barrier 5.0 eV: 0.3798 eV
  shift from hard wall: -0.1772 eV
Outside amplitude decay length, 4 eV wall: 0.1024 nm
Rough band gap: 3.6 eV
Two-band ground energy: 0.5221 eV
Nonparabolic shift: -0.0350 eV
Rough masses, perpendicular/parallel: 0.30/0.23 m_e
Mean inverse-mass value: 0.2724 m_e
Anisotropic energy, first order: 0.6136 eV
Anisotropic energy, variational: 0.6132 eV
Shift from lower mean mass and anisotropy: +0.0561 eV
Rough relative permittivities, in/out: 10.0/2.5
Polarization energy, monopole part: 0.1440 eV
Polarization energy, all multipoles: 0.1675 eV
Rough density: 7.0 g/cm3
Particle volume: 14.14 nm^3
Approximate SnO2 formula units: 395
Rough lattice spacing: 0.47 nm
Ground wave number / zone boundary: 0.313
OK
```
